# Wulff polyhedra from dual hulls, and how to identify missing facets: test program

```python
"""Wulff polyhedron from the convex hull of dual points.

Result under test: for unit normals n_i and facet energies gamma_i > 0, the body
W = {x : n_i.x <= gamma_i} has one corner for each face of the convex hull of
p_i = n_i/gamma_i, and facet i has positive area only if p_i is a hull vertex.
W has the least surface energy at fixed volume among convex polyhedra with the
listed facets. The support value h_W(u) is the maximum of u.x over W.
Energies are in J/m^2 and lengths in nm. The body W itself has its lengths
measured in J/m^2; a real crystal is W times a scale in nm per (J/m^2).
"""
import numpy as np
from scipy.spatial import ConvexHull
from scipy.optimize import linprog
from scipy.constants import e as charge, k as boltzmann

rng = np.random.default_rng(4)
AREA_ZERO = 1e-9


def polygon_area(points, normal):
    """Area of a convex planar polygon whose corners come in any order."""
    if len(points) < 3:
        return 0.0
    rel = points - points.mean(axis=0)
    first = rel[np.argmax(np.linalg.norm(rel, axis=1))]
    first = first / np.linalg.norm(first)
    second = np.cross(normal, first)
    x, y = rel @ first, rel @ second
    order = np.argsort(np.arctan2(y, x))
    x, y = x[order], y[order]
    return 0.5 * abs(np.sum(x * np.roll(y, -1) - y * np.roll(x, -1)))


def wulff(normals, distances):
    """Corners and facet areas of {x : n_i.x <= d_i}, from the dual hull."""
    hull = ConvexHull(normals / distances[:, None])
    offsets = hull.equations[:, 3]
    if offsets.max() > -1e-9:
        raise ValueError("origin not inside dual hull: body is unbounded")
    corners = []
    for v in -hull.equations[:, :3] / offsets[:, None]:
        if all(np.linalg.norm(v - w) > 1e-7 for w in corners):
            corners.append(v)
    corners = np.array(corners)
    areas = np.array([polygon_area(corners[abs(corners @ n - d) < 1e-7], n)
                      for n, d in zip(normals, distances)])
    return corners, areas


def clipped_area(i, normals, distances):
    """Facet area from the definition: cut a big square by all half-spaces."""
    n = normals[i]
    u = np.cross(n, np.eye(3)[np.argmin(abs(n))])
    u = u / np.linalg.norm(u)
    w = np.cross(n, u)
    poly = [distances[i] * n + 20 * (s * u + t * w)
            for s, t in ((1, 1), (-1, 1), (-1, -1), (1, -1))]
    for j in range(len(normals)):
        if j == i:
            continue
        kept = []
        for p, q in zip(poly, poly[1:] + poly[:1]):
            sp = distances[j] - normals[j] @ p
            sq = distances[j] - normals[j] @ q
            if sp >= 0:
                kept.append(p)
            if sp * sq < 0:
                kept.append(p + (q - p) * sp / (sp - sq))
        poly = kept
    if len(poly) < 3:
        return 0.0
    total = sum(np.cross(p - poly[0], q - poly[0])
                for p, q in zip(poly[1:-1], poly[2:]))
    return 0.5 * np.linalg.norm(total)


def cheapest_facets(direction, normals, energies):
    """Least sum c_k gamma_k with sum c_k n_k = direction and c_k >= 0."""
    res = linprog(energies, A_eq=normals.T, b_eq=direction,
                  bounds=(0, None), method="highs")
    assert res.status == 0
    return res.fun, res.x


# Model input: tetragonal cell and rough facet energies
a, c = 0.36, 0.52
forms = {(1, 0, 1): 1.1, (0, 0, 1): 1.3, (1, 0, 0): 1.5,
         (1, 1, 0): 1.7, (1, 1, 2): 1.5}
faces, owner = [], []
for number, (h, k, l) in enumerate(forms):
    members = sorted({(s * p, t * q, r * l) for p, q in ((h, k), (k, h))
                      for s in (1, -1) for t in (1, -1) for r in (1, -1)})
    faces += members
    owner += [number] * len(members)
owner = np.array(owner)
recip = np.array(faces) / np.array([a, a, c])
recip_len = np.linalg.norm(recip, axis=1)
normals = recip / recip_len[:, None]
form_energy = np.array(list(forms.values()))
gamma = form_energy[owner]
rep = [faces.index(f) for f in forms]

corners, areas = wulff(normals, gamma)
volume = ConvexHull(corners).volume
support = (normals @ corners.T).max(axis=1)
present = areas > AREA_ZERO

# Hull areas against direct clipping; volume against the cone sum
direct = np.array([clipped_area(i, normals, gamma) for i in range(len(gamma))])
assert np.allclose(areas, direct, atol=1e-8)
assert abs(volume - gamma @ areas / 3) < 1e-9

# Support values from corners against linear programs over facet energies
for u in list(normals) + list(rng.normal(size=(12, 3))):
    assert abs(cheapest_facets(u, normals, gamma)[0] - (corners @ u).max()) < 1e-7

# Thresholds of whole forms, tested from both sides
threshold = np.zeros(len(forms))
for f in range(len(forms)):
    rest = owner != f
    reduced, _ = wulff(normals[rest], gamma[rest])
    threshold[f] = (reduced @ normals[rep[f]]).max()
    for shift in (-0.01, 0.01):
        trial = np.where(owner == f, threshold[f] + shift, gamma)
        seen = wulff(normals, trial)[1][owner == f] > AREA_ZERO
        assert seen.all() if shift < 0 else not seen.any()

# Closed thresholds: {112} vector, or twice the {100} vector, is a sum of two {101} vectors
for f in (2, 4):
    multiple = 2 if f == 2 else 1
    closed = 2 * form_energy[0] * recip_len[rep[0]] / (multiple * recip_len[rep[f]])
    assert abs(closed - threshold[f]) < 1e-8

# Tangent case: {112} exactly at threshold touches W but has no area
tangent = np.where(owner == 4, threshold[4], gamma)
t_corners, t_areas = wulff(normals, tangent)
assert t_areas[owner == 4].max() < AREA_ZERO
assert abs((t_corners @ normals[rep[4]]).max() - threshold[4]) < 1e-8

# Removing all downward normals leaves an unbounded body, which is detected
upper = normals[:, 2] > -1e-12
unbounded_found = False
try:
    wulff(normals[upper], gamma[upper])
except ValueError:
    unbounded_found = True
assert unbounded_found

# Energies changed by n.t translate the body and keep every area
move = np.array([0.2, -0.1, 0.15])
m_corners, m_areas = wulff(normals, gamma + normals @ move)
assert np.allclose(m_areas, areas, atol=1e-8)
assert all(np.linalg.norm(m_corners - v - move, axis=1).min() < 1e-8
           for v in corners)

# Slab expansion of V(K + eps W) and Brunn-Minkowski, for a box K
half = np.array([1.0, 1.2, 0.8])
box = np.array([[x, y, z] for x in (-1, 1) for y in (-1, 1)
                for z in (-1, 1)]) * half
eps = np.arange(4.0)
sum_volume = np.array([ConvexHull((box[:, None] + s * corners[None])
                                  .reshape(-1, 3)).volume for s in eps])
linear = np.polyfit(eps, sum_volume, 3)[2]
box_face_areas = 4 * np.prod(half) / half
slab = sum(box_face_areas[i] * (corners[:, i].max() - corners[:, i].min())
           for i in range(3))
assert abs(linear - slab) < 1e-7
assert np.all(np.cbrt(sum_volume) >= np.cbrt(sum_volume[0])
              + eps * np.cbrt(volume) - 1e-10)


def relative_energy(distances):
    """Surface energy over that of the Wulff body of the same volume."""
    v, s = wulff(normals, distances)
    return gamma @ s / (3 * ConvexHull(v).volume ** (2 / 3) * volume ** (1 / 3))


ratios = [relative_energy(gamma * rng.uniform(0.7, 1.3, len(gamma)))
          for _ in range(200)]
assert min(ratios) > 1 and abs(relative_energy(gamma) - 1) < 1e-9
forced = relative_energy(np.where(owner == 2, 0.9 * threshold[2], gamma))
assert forced > 1

# Edges: two facets that share two corners
on_face = abs(normals @ corners.T - gamma[:, None]) < 1e-7
shown = np.flatnonzero(present)
edge_lengths = []
for m, i in enumerate(shown):
    for j in shown[m + 1:]:
        common = corners[on_face[i] & on_face[j]]
        if len(common) == 2:
            edge_lengths.append(np.linalg.norm(common[0] - common[1]))
assert len(corners) - len(edge_lengths) + len(shown) == 2

# Real size
diameter = 8.0
crystal_volume = np.pi * diameter ** 3 / 6
scale = (crystal_volume / volume) ** (1 / 3)
to_ev = 1e-18 / charge                      # eV per (J/m^2 nm^2)
total_area = areas.sum() * scale ** 2
energy = gamma @ areas * scale ** 2         # J/m^2 nm^2
mean_gamma = energy / total_area


def scaled_energy_volume(s):
    v, f = wulff(normals, s * gamma)
    return gamma @ f, ConvexHull(v).volume


(e_hi, v_hi), (e_lo, v_lo) = (scaled_energy_volume(scale * q)
                              for q in (1.001, 0.999))
slope = (e_hi - e_lo) / (v_hi - v_lo)       # J/m^2 per nm = GPa
assert abs(slope * scale / 2 - 1) < 1e-5

# Sensitivity to errors in the five form energies
spread, trials = 0.1, 400
missing_count = np.zeros(len(forms))
for _ in range(trials):
    noisy = (form_energy + rng.uniform(-spread, spread, len(forms)))[owner]
    noisy_areas = wulff(normals, noisy)[1]
    missing_count += [noisy_areas[owner == f].sum() < AREA_ZERO
                      for f in range(len(forms))]

# Rough inputs for neglected effects
temperature, softening = 800.0, 0.10
adsorption, edge_width = 0.3, 0.3           # eV per cation site, nm
strain, modulus = 0.01, 300.0               # biaxial strain, GPa
phase_gap = 0.1                             # eV per HfO2, monoclinic lower
unit_volume = a * a * c / 2                 # two HfO2 per primitive cell
site_area = unit_volume * recip_len[rep[0]]
vibration = (9 * boltzmann * temperature * np.log(1 - softening)
             / (site_area * 1e-18))
adsorption_shift = adsorption / site_area / to_ev
edge_share = edge_width * sum(edge_lengths) * scale / total_area
strain_share = modulus * strain ** 2 * crystal_volume / energy
units = crystal_volume / unit_volume

print(f"cell: a = {a} nm, c = {c} nm; HfO2 volume = {unit_volume:.5f} nm^3")
print("energies, thresholds, h_W in J/m^2; dual lengths in m^2/J")
for f, hkl in enumerate(forms):
    i = rep[f]
    name = "{%d%d%d}" % hkl
    state = "present" if present[i] else "MISSING"
    print(f"{name} faces {np.sum(owner == f)}, gamma {gamma[i]:.2f}, "
          f"threshold {threshold[f]:.4f}, h_W {support[i]:.4f}, {state}")
    print(f"   normal {np.round(normals[i], 4)}, |p| {1 / gamma[i]:.4f}, "
          f"ray leaves hull at {1 / support[i]:.4f}")
for f in (2, 4):
    _, weights = cheapest_facets(normals[rep[f]], normals, gamma)
    parts = ", ".join(f"{weights[j]:.4f} x {faces[j]}"
                      for j in np.flatnonzero(weights > 1e-8))
    print(f"{faces[rep[f]]} is replaced by: {parts}")
    print(f"   margin gamma - threshold = {form_energy[f] - threshold[f]:.4f} J/m^2")
print(f"W: {len(shown)} facets, {len(edge_lengths)} edges, {len(corners)} corners")
print("corners of W with x >= y >= 0, z >= 0 (J/m^2):")
for v in corners:
    if v[0] >= v[1] - 1e-8 and v[1] > -1e-8 and v[2] > -1e-8:
        print("   " + ", ".join(f"{abs(q):.4f}" for q in v))
print(f"volume of W = {volume:.4f} (J/m^2)^3")
print(f"least relative energy of 200 random polyhedra = {min(ratios):.5f}")
print(f"relative energy, {{100}} forced in at 0.9 threshold = {forced:.5f}")
print(f"equal-volume sphere diameter = {diameter} nm")
print(f"crystal volume = {crystal_volume:.2f} nm^3, HfO2 units = {units:.0f}")
print(f"scale = {scale:.4f} nm per (J/m^2)")
for f, hkl in enumerate(forms):
    if present[rep[f]]:
        form_area = areas[owner == f].sum() * scale ** 2
        print("{%d%d%d}" % hkl + f" distance {scale * form_energy[f]:.3f} nm, "
              f"form area {form_area:.2f} nm^2, share {100 * form_area / total_area:.2f} %")
print(f"crystal height along c = {np.ptp(corners[:, 2]) * scale:.3f} nm")
print(f"crystal width along a = {np.ptp(corners[:, 0]) * scale:.3f} nm")
print(f"total area = {total_area:.2f} nm^2, mean gamma = {mean_gamma:.4f} J/m^2")
print(f"surface energy = {energy * 1e-18:.4e} J = {energy * to_ev:.1f} eV")
print(f"dF/dV = {slope:.4f} GPa = {slope * unit_volume * to_ev:.4f} eV per HfO2")
print(f"missing in {trials} trials, energies +-{spread} J/m^2: " + ", ".join(
    "{%d%d%d}" % hkl + f" {100 * n / trials:.1f} %"
    for hkl, n in zip(forms, missing_count)))
print(f"area per cation on {{101}} = {site_area:.4f} nm^2")
print(f"vibrations, {100 * softening:.0f} % softer, 9 modes/site, "
      f"{temperature:.0f} K: {vibration:.3f} J/m^2")
print(f"adsorption {adsorption} eV per site: lowers gamma by {adsorption_shift:.3f} J/m^2")
print(f"edge energy (mean gamma x {edge_width} nm) / surface energy = {edge_share:.4f}")
print(f"film strain {100 * strain:.0f} %, modulus {modulus:.0f} GPa: "
      f"strain / surface energy = {strain_share:.4f}")
print(f"monoclinic bulk gain {phase_gap} eV per HfO2: total {phase_gap * units:.1f} eV, "
      f"/ surface energy = {phase_gap * units / (energy * to_ev):.4f}")
print("all good")
```

Output:

```
cell: a = 0.36 nm, c = 0.52 nm; HfO2 volume = 0.03370 nm^3
energies, thresholds, h_W in J/m^2; dual lengths in m^2/J
{101} faces 8, gamma 1.10, threshold 1.8371, h_W 1.1000, present
   normal [0.8222 0.     0.5692], |p| 0.9091, ray leaves hull at 0.9091
{001} faces 2, gamma 1.30, threshold 1.9325, h_W 1.3000, present
   normal [0. 0. 1.], |p| 0.7692, ray leaves hull at 0.7692
{100} faces 4, gamma 1.50, threshold 1.3379, h_W 1.3379, MISSING
   normal [1. 0. 0.], |p| 0.6667, ray leaves hull at 0.7474
{110} faces 4, gamma 1.70, threshold 1.8921, h_W 1.7000, present
   normal [0.7071 0.7071 0.    ], |p| 0.5882, ray leaves hull at 0.5882
{112} faces 8, gamma 1.50, threshold 1.3520, h_W 1.3520, MISSING
   normal [0.5053 0.5053 0.6996], |p| 0.6667, ray leaves hull at 0.7397
(1, 0, 0) is replaced by: 0.6081 x (1, 0, -1), 0.6081 x (1, 0, 1)
   margin gamma - threshold = 0.1621 J/m^2
(1, 1, 2) is replaced by: 0.6145 x (0, 1, 1), 0.6145 x (1, 0, 1)
   margin gamma - threshold = 0.1480 J/m^2
W: 14 facets, 36 edges, 24 corners
corners of W with x >= y >= 0, z >= 0 (J/m^2):
   1.3379, 1.0663, 0.0000
   1.2021, 1.2021, 0.1962
   0.4379, 0.4379, 1.3000
volume of W = 8.8815 (J/m^2)^3
least relative energy of 200 random polyhedra = 1.01133
relative energy, {100} forced in at 0.9 threshold = 1.03291
equal-volume sphere diameter = 8.0 nm
crystal volume = 268.08 nm^3, HfO2 units = 7956
scale = 3.1136 nm per (J/m^2)
{101} distance 3.425 nm, form area 212.73 nm^2, share 92.28 %
{001} distance 4.048 nm, form area 14.87 nm^2, share 6.45 %
{110} distance 5.293 nm, form area 2.92 nm^2, share 1.27 %
crystal height along c = 8.095 nm
crystal width along a = 8.331 nm
total area = 230.52 nm^2, mean gamma = 1.1205 J/m^2
surface energy = 2.5830e-16 J = 1612.2 eV
dF/dV = 0.6423 GPa = 0.1351 eV per HfO2
missing in 400 trials, energies +-0.1 J/m^2: {101} 0.0 %, {001} 0.0 %, {100} 94.5 %, {110} 5.8 %, {112} 94.0 %
area per cation on {101} = 0.1138 nm^2
vibrations, 10 % softer, 9 modes/site, 800 K: -0.092 J/m^2
adsorption 0.3 eV per site: lowers gamma by 0.422 J/m^2
edge energy (mean gamma x 0.3 nm) / surface energy = 0.1308
film strain 1 %, modulus 300 GPa: strain / surface energy = 0.0311
monoclinic bulk gain 0.1 eV per HfO2: total 795.6 eV, / surface energy = 0.4935
all good
```
